# Flexoelectric polarization and potential at a 180 degree ferroelectric wall: test program

```python
"""
Result under test: at a flat 180 degree ferroelectric wall (normal x, Pz from -P0 to P0)
flexoelectricity acts on Px as the odd field Lam*d(Pz^2)/dx, with
    Lam = f11*q12/c11 - f44*Q44/2,   q12 = c11*Q12 + c12*(Q11+Q12).
Px and the field Ex are odd, the potential phi is even: no step between the domains.
Symbols: a1,a11,a12 Landau coefficients; c stiffness; Q electrostriction; g gradient
coefficients; f flexocoupling (V); eb background permittivity; w wall half-width.
Working units: nm, V, C/m^2, GPa = 1e9 J/m^3; then eb is in 1e-9 F/m.
The full energy is made stationary with strains and potential as free unknowns.
"""
import numpy as np
import sympy as sy
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy import constants as const

P0, a1, a12 = 0.75, -0.4, 1.5
a11 = -a1 / (2 * P0**2)
c11, c12, c44 = 175.0, 80.0, 110.0
Q11, Q12, Q44 = 0.09, -0.025, 0.07
g11, g44 = 0.3, 0.2
F11, F44, KAPPA_B = 5.0, 2.0, 7.0
EPS0 = const.epsilon_0 * 1e9

# ---- full energy density: polarization, gradients, field Ex, strains ----
V = sy.symbols("px py pz dpx dpy dpz ex uxx sxz sxy")
px, py, pz, dpx, dpy, dpz, ex, uxx, sxz, sxy = V
PAR = sy.symbols("f11 f44 eb ey_ext ez_ext b6")
f11s, f44s, ebs, eys, ezs, b6s = PAR
landau = (a1 * (px**2 + py**2 + pz**2) + a11 * (px**4 + py**4 + pz**4)
          + a12 * (px**2 * py**2 + py**2 * pz**2 + px**2 * pz**2)
          + b6s * (px**2 + py**2 + pz**2 - P0**2)**3)
dxx = uxx - Q11 * px**2 - Q12 * (py**2 + pz**2)
dyy = Q12 * P0**2 - Q11 * py**2 - Q12 * (px**2 + pz**2)
dzz = Q11 * P0**2 - Q11 * pz**2 - Q12 * (px**2 + py**2)
elastic = (c11 * (dxx**2 + dyy**2 + dzz**2) / 2
           + c12 * (dxx * dyy + dyy * dzz + dxx * dzz)
           + c44 * ((sxz - Q44 * px * pz)**2 + (sxy - Q44 * px * py)**2
                    + (Q44 * py * pz)**2) / 2)
gradient = g11 * dpx**2 / 2 + g44 * (dpy**2 + dpz**2) / 2
flexo = f11s * dpx * uxx + f44s * (dpz * sxz + dpy * sxy)
electric = -ebs * ex**2 / 2 - ex * px - eys * py - ezs * pz
density = landau + elastic + gradient + flexo + electric
first = [sy.diff(density, v) for v in V]
second = [(i, j, sy.diff(first[i], V[j])) for i in range(10) for j in range(10)]
second = [t for t in second if t[2] != 0]
grad_fun = sy.lambdify(V + PAR, first, "numpy", cse=True)
hess_fun = sy.lambdify(V + PAR, [t[2] for t in second], "numpy", cse=True)


def solve_wall(h=0.02, f11=F11, f44=F44, kappa=KAPPA_B, ey=0.0, ez=0.0, b6=0.0, sign=1):
    """Newton solution; the wall is held at a node off the middle of the box."""
    n = int(round(12 / h)) + 1
    m = n - 1
    pin = int(round(5 / h))
    x = h * (np.arange(n) - pin)
    avg = sp.diags([0.5, 0.5], [0, 1], shape=(m, n))
    dif = sp.diags([-1 / h, 1 / h], [0, 1], shape=(m, n))
    one = sp.identity(m)
    rows = []
    for col, op in [(0, avg), (1, avg), (2, avg), (0, dif), (1, dif), (2, dif),
                    (3, -dif), (4, one), (5, one), (6, one)]:
        row = [None] * 7
        row[col] = op
        rows.append(row)
    B = sp.bmat(rows).tocsr()
    # fixed: Px at both ends, wall position, zero of potential at the left end only
    fixed = [0, n - 1, 2 * n + pin, 3 * n]
    free = np.setdiff1d(np.arange(4 * n + 3 * m), fixed)
    z = np.zeros(4 * n + 3 * m)
    z[:n] = 0.02 / np.cosh(x / 0.4)**2          # wrong parity on purpose
    z[n:2 * n] = 0.01 / np.cosh(x / 0.4)**2
    z[2 * n:3 * n] = sign * P0 * np.tanh(x / np.where(x < 0, 0.5, 0.4))
    z[[0, n - 1]] = 0.0
    par = (f11, f44, kappa * EPS0, ey, ez, b6)
    k = np.arange(m)

    def derivatives(z):
        v = (B @ z).reshape(10, m)
        g = np.concatenate([np.broadcast_to(np.asarray(q, float), m)
                            for q in grad_fun(*v, *par)])
        vals = np.concatenate([np.broadcast_to(np.asarray(q, float), m)
                               for q in hess_fun(*v, *par)])
        ri = np.concatenate([t[0] * m + k for t in second])
        ci = np.concatenate([t[1] * m + k for t in second])
        H = sp.csr_matrix((vals, (ri, ci)), shape=(10 * m, 10 * m))
        return h * (B.T @ g), (h * (B.T @ H @ B)).tocsr()

    converged = False
    for _ in range(60):
        g, H = derivatives(z)
        step = np.zeros_like(z)
        step[free] = spsolve(H[free][:, free].tocsc(), -g[free])
        biggest = np.max(np.abs(step[:3 * n]))
        z += min(1.0, 0.2 / max(biggest, 1e-30)) * step
        if np.max(np.abs(step)) < 1e-10:
            converged = True
            break
    assert converged
    g, H = derivatives(z)
    P = z[:3 * n].reshape(3, n)
    phi = z[3 * n:4 * n]
    return dict(x=x, h=h, n=n, pin=pin, P=P, phi=phi, uxx=z[4 * n:4 * n + m],
                centre=phi[pin] - phi[0], step=phi[-1] - phi[0],
                pin_force=g[2 * n + pin], H=H, fixed=fixed)


# ---- derived formulas ----
B_el = c11 - c12**2 / c11
C_el = c12 - c12**2 / c11
A = a11 + (B_el * (Q11**2 + Q12**2) + 2 * C_el * Q11 * Q12) / 2
kap = -Q12 * (Q11 + Q12) * (c11 + c12 - 2 * c12**2 / c11)
q12 = c11 * Q12 + c12 * (Q11 + Q12)


def coupling(f11, f44):
    return f11 * q12 / c11 - f44 * Q44 / 2


def half_width(f44):
    return np.sqrt((g44 - f44**2 / c44) / (2 * A)) / P0


def stiffness(S):
    return 2 * (a1 + a12 * S + kap * (P0**2 - S))


def centre_formula(f11, f44, kappa):
    G = g11 - f11**2 / c11
    corr = 2 * a1 + (a12 + kap) * P0**2 + 2 * G / half_width(f44)**2
    return -coupling(f11, f44) * P0**2 * (1 - kappa * EPS0 * corr)


Lam, w, eb = coupling(F11, F44), half_width(F44), KAPPA_B * EPS0
G11, G44 = g11 - F11**2 / c11, g44 - F44**2 / c44
assert G11 > 0 and G44 > 0

# ---- main wall: profile, parity, absence of a step ----
main = solve_wall(h=0.01)
coarse = solve_wall(h=0.02)
x, pin = main["x"], main["pin"]
Px, Py, Pz = main["P"]
phi0 = main["centre"]
r = np.arange(1, int(round(4.9 / main["h"])))
peak = np.max(np.abs(Px))
odd_error = np.max(np.abs(Px[pin + r] + Px[pin - r])) / peak
even_error = np.max(np.abs(main["phi"][pin + r] - main["phi"][pin - r])) / abs(phi0)
assert peak > 1e-4 and odd_error < 1e-6 and even_error < 1e-6
assert abs(main["step"]) < 1e-6 * abs(phi0)
assert abs(main["pin_force"]) < 1e-6 and np.max(np.abs(Py)) < 1e-8
profile_error = np.max(np.abs(Pz - P0 * np.tanh(x / w))) / P0
assert profile_error < 3e-3
mesh_shift = phi0 - coarse["centre"]
assert abs(mesh_shift) < 5e-3 * abs(phi0)

# ---- linear equation for Px on the tanh profile, solved separately ----
hl = 0.005
xl = np.arange(-900, 901) * hl
S = (P0 * np.tanh(xl / w))**2
source = Lam * 2 * P0**2 * np.tanh(xl / w) / np.cosh(xl / w)**2 / w
band = np.zeros((3, xl.size))
band[0, 1:] = band[2, :-1] = -G11 / hl**2
band[1] = 1 / eb + stiffness(S) + 2 * G11 / hl**2
Px_lin = solve_banded((1, 1), band, source)
inside = np.abs(x) < 4.4
linear_error = np.max(np.abs(np.interp(x[inside], xl, Px_lin) - Px[inside])) / peak
assert linear_error < 1e-2

# ---- both parts of the coupling, and the closed form, at small permittivity ----
limit_errors = []
for fa, fb in [(F11, 0.0), (0.0, F44), (F11, F44)]:
    full = solve_wall(f11=fa, f44=fb, kappa=0.25)["centre"]
    limit_errors.append(abs(full / centre_formula(fa, fb, 0.25) - 1))
assert max(limit_errors) < 1e-3
only11 = solve_wall(f44=0.0)["centre"]
only44 = solve_wall(f11=0.0)["centre"]

# ---- controls: no flexoelectricity, reversed domains, transverse field ----
none = solve_wall(f11=0.0, f44=0.0)
assert np.max(np.abs(none["P"][0])) < 1e-8
reverse = solve_wall(sign=-1)
assert abs(reverse["centre"] / coarse["centre"] - 1) < 1e-6
EY = 0.05
trans = solve_wall(ey=EY)
py_centre = trans["P"][1][trans["pin"]]
assert py_centre > 1e-3 and abs(trans["step"]) < 1e-6 * abs(trans["centre"])

# ---- a held wall under a field along z: unequal domains give a step ----
EZ = 0.02
bias = solve_wall(ez=EZ)
bx, _, bz = bias["P"]
cx, cz = (bx[1:] + bx[:-1]) / 2, (bz[1:] + bz[:-1]) / 2
weighted = np.sum((1 + eb * stiffness(cz**2)) * cx / eb) * bias["h"]
unequal = Lam * (bz[-1]**2 - bz[0]**2)
assert abs(weighted / unequal - 1) < 1e-2
assert abs(bias["step"]) > 1e-3 * abs(phi0)

# ---- stability: curvature of the energy after strains and potential relax ----
st = solve_wall(h=0.04)
n = st["n"]
Hd = st["H"].toarray()
ip = np.setdiff1d(np.arange(3 * n), st["fixed"])
io = np.setdiff1d(np.arange(3 * n, Hd.shape[0]), st["fixed"])
R = Hd[np.ix_(ip, ip)] - Hd[np.ix_(ip, io)] @ np.linalg.solve(
    Hd[np.ix_(io, io)], Hd[np.ix_(io, ip)])
R = (R + R.T) / (2 * st["h"])
low_all = np.linalg.eigvalsh(R)[0]
isx, isy = ip < n, (ip >= n) & (ip < 2 * n)
low_x = np.linalg.eigvalsh(R[np.ix_(isx, isx)])[0]
low_y = np.linalg.eigvalsh(R[np.ix_(isy, isy)])[0]
assert low_all > 0 and low_x > 0 and low_y > 0

# ---- size of neglected effects ----
sixth = solve_wall(b6=0.3)["centre"]
kappa10 = solve_wall(kappa=10.0)
T = 300.0
kT = const.k * T / const.e
eps_x = (eb + 1 / stiffness(P0**2)) * 1e-9
debye = np.sqrt(eps_x * kT / (const.e * 1e24)) * 1e9
strain_change = main["uxx"][pin] - main["uxx"][0]
hq = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
he = 0.02
xe = np.arange(-2500, 2501) * he
well = -np.interp(xe, x, main["phi"] - main["phi"][0], left=0.0, right=0.0)
level = eigh_tridiagonal(2 * hq / he**2 + well, np.full(xe.size - 1, -hq / he**2),
                         select="i", select_range=(0, 0))[0][0]
field = -np.diff(main["phi"]) / main["h"]

print(f"P0 = {100*P0:.1f} uC/cm2")
print(f"a1 = {a1:.3f}, a12 = {a12:.3f} (1e9 J m/C2, 1e9 J m5/C4)")
print(f"a11 = {a11:.4f}, with clamping A = {A:.4f} 1e9 J m5/C4")
print(f"c11, c12, c44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Q11, Q12, Q44 = {Q11:.3f}, {Q12:.3f}, {Q44:.3f} m4/C2")
print(f"g11, g44 = {g11:.3f}, {g44:.3f} 1e-9 J m3/C2")
print(f"G11, G44 after strain relaxation = {G11:.4f}, {G44:.4f} 1e-9 J m3/C2")
print(f"f11, f44 = {F11:.1f}, {F44:.1f} V; background constant = {KAPPA_B:.1f}")
print(f"q12/c11 = {q12/c11:.5f} m4/C2; kappa = {kap:.4f} 1e9 J m5/C4")
print(f"Lam: f11 part {F11*q12/c11:.5f}, f44 part {-F44*Q44/2:.5f} V m4/C2")
print(f"Lam total = {Lam:.5f} V m4/C2; -Lam*P0^2 = {-1e3*Lam*P0**2:.2f} mV")
print(f"wall half-width w = {w:.4f} nm, full width 2w = {2*w:.3f} nm")
print(f"largest deviation of Pz from tanh = {profile_error:.1e} of P0")
print(f"peak |Px| = {100*peak:.4f} uC/cm2 at |x| = {abs(x[np.argmax(np.abs(Px))]):.2f} nm")
print(f"Px at x = -0.3 and +0.3 nm = {100*Px[pin-30]:.4f}, {100*Px[pin+30]:.4f} uC/cm2")
print(f"peak |Ex| = {10*np.max(np.abs(field)):.3f} MV/cm")
print(f"central potential, full solution = {1e3*phi0:.3f} mV")
print(f"central potential, closed form = {1e3*centre_formula(F11,F44,KAPPA_B):.3f} mV")
print(f"mesh shift 0.02 to 0.01 nm = {1e3*mesh_shift:.5f} mV")
print(f"potential step = {1e3*main['step']:.1e} mV")
print(f"parity errors: Px {odd_error:.1e}, phi {even_error:.1e} (relative)")
print(f"linear equation against full Px: {linear_error:.1e} of peak")
print(f"closed form at background constant 0.25: worst error {max(limit_errors):.1e}")
print(f"central potential, f11 alone = {1e3*only11:.3f} mV; f44 alone = {1e3*only44:.3f} mV")
print(f"no flexoelectricity: peak |Px| = {100*np.max(np.abs(none['P'][0])):.1e} uC/cm2")
print(f"domains in reverse order: central potential = {1e3*reverse['centre']:.3f} mV")
print(f"field along y {10*EY:.2f} MV/cm: Py at centre = {100*py_centre:.3f} uC/cm2")
print(f"  step with this field = {1e3*trans['step']:.1e} mV")
print(f"field along z {10*EZ:.2f} MV/cm, held wall: Pz = {100*bz[0]:.3f}, {100*bz[-1]:.3f} uC/cm2")
print(f"  step = {1e3*bias['step']:.4f} mV; Lam*(P+^2-P-^2) = {1e3*unequal:.4f} mV")
print(f"  integral of (1+eb*K)*Px/eb = {1e3*weighted:.4f} mV")
print(f"lowest curvature: Px {low_x:.2f}, Py {low_y:.3f} 1e9 J m/C2")
print(f"full width over a rough 0.4 nm cell = {2*w/0.4:.2f}")
print(f"with sixth-order term 0.3e9 J m9/C6: central potential = {1e3*sixth:.3f} mV")
print(f"background constant 10: central potential = {1e3*kappa10['centre']:.3f} mV")
print(f"  and peak |Px| = {100*np.max(np.abs(kappa10['P'][0])):.4f} uC/cm2")
print(f"thermal voltage at {T:.0f} K = {1e3*kT:.2f} mV")
print(f"Debye length at 1e18 cm-3 = {debye:.1f} nm")
print(f"change of uxx at centre = {100*strain_change:.4f} percent")
print(f"  band shift for a rough 5 eV deformation potential = {5e3*strain_change:.2f} meV")
print(f"lowest electron level (free mass) in the wall potential = {1e3*level:.3f} meV")
print("no test failed")
```

It prints:

```
P0 = 75.0 uC/cm2
a1 = -0.400, a12 = 1.500 (1e9 J m/C2, 1e9 J m5/C4)
a11 = 0.3556, with clamping A = 0.8617 1e9 J m5/C4
c11, c12, c44 = 175, 80, 110 GPa
Q11, Q12, Q44 = 0.090, -0.025, 0.070 m4/C2
g11, g44 = 0.300, 0.200 1e-9 J m3/C2
G11, G44 after strain relaxation = 0.1571, 0.1636 1e-9 J m3/C2
f11, f44 = 5.0, 2.0 V; background constant = 7.0
q12/c11 = 0.00471 m4/C2; kappa = 0.2955 1e9 J m5/C4
Lam: f11 part 0.02357, f44 part -0.07000 V m4/C2
Lam total = -0.04643 V m4/C2; -Lam*P0^2 = 26.12 mV
wall half-width w = 0.4108 nm, full width 2w = 0.822 nm
largest deviation of Pz from tanh = 9.2e-05 of P0
peak |Px| = 0.2516 uC/cm2 at |x| = 0.30 nm
Px at x = -0.3 and +0.3 nm = 0.2516, -0.2516 uC/cm2
peak |Ex| = 0.406 MV/cm
central potential, full solution = 23.489 mV
central potential, closed form = 22.762 mV
mesh shift 0.02 to 0.01 nm = 0.00722 mV
potential step = -6.6e-09 mV
parity errors: Px 2.3e-10, phi 8.2e-11 (relative)
linear equation against full Px: 2.9e-04 of peak
closed form at background constant 0.25: worst error 5.2e-04
central potential, f11 alone = -12.100 mV; f44 alone = 33.351 mV
no flexoelectricity: peak |Px| = 2.6e-22 uC/cm2
domains in reverse order: central potential = 23.482 mV
field along y 0.50 MV/cm: Py at centre = 16.934 uC/cm2
  step with this field = -9.9e-07 mV
field along z 0.20 MV/cm, held wall: Pz = -74.479, 75.511 uC/cm2
  step = -0.6812 mV; Lam*(P+^2-P-^2) = -0.7185 mV
  integral of (1+eb*K)*Px/eb = -0.7185 mV
lowest curvature: Px 16.41, Py 0.367 1e9 J m/C2
full width over a rough 0.4 nm cell = 2.05
with sixth-order term 0.3e9 J m9/C6: central potential = 23.600 mV
background constant 10: central potential = 22.616 mV
  and peak |Px| = 0.3374 uC/cm2
thermal voltage at 300 K = 25.85 mV
Debye length at 1e18 cm-3 = 13.8 nm
change of uxx at centre = -0.2243 percent
  band shift for a rough 5 eV deformation potential = -11.22 meV
lowest electron level (free mass) in the wall potential = -2.321 meV
no test failed
```
